**Coverage at the peak of second-order desorption**

For $-d\theta/dt=\nu\theta^2e^{-E/kT}$ on a linear ramp from a cold start, the fraction left at the rate maximum is $\theta_p/\theta_0=1-\tfrac12xe^xE_2(x)$, with $x=E/kT_p$. Here $\theta$ is the coverage in monolayers, $\theta_0$ its initial value, $\nu$ the prefactor, $E$ the activation energy, $T_p$ the peak temperature and $E_2$ the exponential integral of order 2. The program integrates the rate equation numerically and asserts that the maximum it finds agrees with the peak equation and the fraction formula. It also asserts the series, the bounds, the single maximum, the threshold for a hot start, the approach to the $\operatorname{sech}^2$ width and the error in the energy when the fraction is taken as one half. For the example the peak lies at 332.9 K with a fraction of 0.529. Initial coverages from 0.05 to 1.00 ML move the peak by 31 K but the fraction by less than 0.01. Among the neglected effects tried, lateral interactions of 0.10 eV/ML shift the fraction most: from an initial 0.50 ML, to 0.58 for repulsion and 0.47 for attraction. The shift grows with initial coverage and interaction strength.

## Numerical verification

```python
"""
Result under test: for second-order desorption, -dtheta/dt = nu*theta^2*exp(-E/kT),
with constant nu and E and a linear ramp T = T_start + beta*t, the rate peaks at
    theta_p/theta_0 = 1 - x*exp(x)*E2(x)/2 = 1/2 + 1/x - 3/x^2 + ...,  x = E/(k*T_p),
for a cold start: close to one half, and always above it.
Symbols: theta coverage in monolayers (ML), nu prefactor in 1/(ML s), E activation
energy in eV, k Boltzmann constant in eV/K, beta heating rate in K/s, E2 the
exponential integral of order 2. Rates count atoms, not molecules.
The rate equation is integrated numerically and its maximum located directly;
the closed formulas are compared with that.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expn

k = const.k / const.e
E = 0.90
prefactor_cm2 = 0.01
sites_cm2 = 1.5e15
nu = prefactor_cm2 * sites_cm2
theta_0 = 0.5
beta = 2.0
T_start = 150.0
T_end = 480.0


def plain_loss(theta, T):
    return nu * theta**2 * np.exp(-E / (k * T))


def simulate(loss, start_coverage=theta_0, start_T=T_start, lag=0.0):
    """Integrate the ramp; return peak temperature, fraction left, signal function.
    With lag > 0 (s) the signal is the chamber pressure, which follows the rate."""
    def slope(T, y):
        rate = loss(y[0], T)
        if lag > 0:
            return [-rate / beta, (rate - y[1]) / (beta * lag)]
        return [-rate / beta]

    y0 = [start_coverage, 0.0] if lag > 0 else [start_coverage]
    run = solve_ivp(slope, (start_T, T_end), y0, method="DOP853", rtol=1e-10,
                    atol=1e-13, max_step=2.0, dense_output=True)
    assert run.success

    def signal(T):
        y = run.sol(T)
        return y[1] if lag > 0 else loss(y[0], T)

    grid = np.arange(start_T, T_end, 0.1)
    i = int(np.argmax(signal(grid)))
    if i == 0:
        return start_T, 1.0, signal
    best = minimize_scalar(lambda T: -signal(T) / signal(grid[i]), method="bounded",
                           bounds=(grid[i - 1], grid[i + 1]), options={"xatol": 1e-7})
    return best.x, run.sol(best.x)[0] / start_coverage, signal


def K(T):
    return nu / beta * k * T**2 / E * np.exp(-E / (k * T))


def I(T):
    x = E / (k * T)
    return nu / beta * (E / k) * expn(2, x) / x


def F(T, start_T):
    return 2 * K(T) - I(T) + I(start_T)


def fraction_formula(T_peak, start_T):
    return 1 - (I(T_peak) - I(start_T)) / (2 * K(T_peak))


def cold_fraction(x):
    return 1 - 0.5 * x * np.exp(x) * expn(2, x)


# Closed form of the temperature integral against quadrature
numeric_integral = quad(lambda T: nu / beta * np.exp(-E / (k * T)), T_start, 340.0,
                        epsabs=0, epsrel=1e-11, limit=200)[0]
assert abs(numeric_integral / (I(340.0) - I(T_start)) - 1) < 1e-8

# Main result: simulated maximum against peak equation and fraction formula
T_p, f_p, signal = simulate(plain_loss)
T_root = brentq(lambda T: F(T, T_start) - 1 / theta_0, 200, 470)
x_p = E / (k * T_p)
eps = 1 / x_p
f_series = 0.5 + eps - 3 * eps**2
assert abs(T_p - T_root) < 5e-3
assert abs(f_p - fraction_formula(T_root, T_start)) < 1e-4
assert abs(f_p - cold_fraction(x_p)) < 1e-4
assert abs(f_p - f_series) < 15 * eps**3

# Next series coefficient is 12, found from the exact function at large x
mp.mp.dps = 40
xb = mp.mpf(400)
exact_f = 1 - xb * mp.exp(xb) * mp.expint(2, xb) / 2
coefficient = (exact_f - (mp.mpf(1) / 2 + 1 / xb - 3 / xb**2)) * xb**3
assert abs(coefficient - 12) < 0.3

# Bounds for a cold start
for x in np.logspace(-1, np.log10(500), 60):
    assert 0.5 + 0.5 / (x + 1) < cold_fraction(x) < 0.5 + 1 / (x + 2)

# One maximum only, and the slope of F that proves it
rates = signal(np.arange(T_start, T_end, 0.1))
rising = np.diff(rates) > 0
assert np.count_nonzero(rising[1:] != rising[:-1]) == 1
for T in (200.0, 330.0, 450.0):
    difference = (F(T + 0.01, T_start) - F(T - 0.01, T_start)) / 0.02
    formula = nu / beta * np.exp(-E / (k * T)) * (1 + 4 * k * T / E)
    assert abs(difference / formula - 1) < 1e-5

# Hot start: larger fraction, then no interior peak
T_limit = brentq(lambda T: 2 * K(T) * theta_0 - 1, 200, 470)
T_hot = 320.0
T_p_hot, f_hot, _ = simulate(plain_loss, start_T=T_hot)
assert T_hot < T_limit and T_p_hot > T_hot
assert abs(f_hot - fraction_formula(T_p_hot, T_hot)) < 1e-4 and f_hot > f_p
assert simulate(plain_loss, start_T=T_limit + 2)[0] == T_limit + 2
assert simulate(plain_loss, start_T=T_limit - 2)[0] > T_limit - 2

# Peak shape: simulated width, and approach to the sech^2 width at large x
half = signal(T_p) / 2
T_low = brentq(lambda T: signal(T) - half, T_p - 60, T_p)
T_high = brentq(lambda T: signal(T) - half, T_p, T_p + 60)
width = T_high - T_low
sech_number = 4 * np.arccosh(np.sqrt(2))
width_sech = sech_number * k * T_p**2 / E


def scaled_width(xp):
    """Full width at half maximum in units of k*T_p^2/E for a cold start."""
    def rate_ratio(x):
        inverse = cold_fraction(xp) + 0.5 * xp**2 * np.exp(xp) * expn(2, x) / x
        return np.exp(xp - x) / inverse**2
    cold_side = brentq(lambda x: rate_ratio(x) - 0.5, xp, xp + 5)
    hot_side = brentq(lambda x: rate_ratio(x) - 0.5, xp - 5, xp)
    return xp**2 * (1 / hot_side - 1 / cold_side)


assert abs(scaled_width(x_p) * k * T_p**2 / E - width) < 0.01
deviation = 1 - scaled_width(x_p) / sech_number
deviation_10x = 1 - scaled_width(10 * x_p) / sech_number
assert 6 < deviation / deviation_10x < 14

# Other initial coverages: the peak moves, the fraction hardly does
coverages = np.array([0.05, 0.2, 0.5, 1.0])
series = [simulate(plain_loss, start_coverage=c)[:2] for c in coverages]
peaks = np.array([s[0] for s in series])
fractions = np.array([s[1] for s in series])
assert np.all(np.diff(peaks) < 0) and np.ptp(fractions) < 0.01

# Energy obtained when the fraction is taken as exactly one half
x_half = brentq(lambda x: np.log(x) + x - np.log(nu * theta_0 * T_p / beta), 5, 80)
E_half = x_half * k * T_p
E_error_formula = k * T_p * np.log(2 * f_p) / (1 + eps)
assert abs((E - E_half) / E_error_formula - 1) < 0.02
E_plot = k * np.polyfit(1 / peaks, np.log(coverages * peaks**2), 1)[0]
assert abs(E_plot / E - 1) < 0.01

# Neglected effects, one at a time (rough typical strengths)
w = 0.10
pump_L_s, volume_L, area_cm2, sticking, gas_T = 500.0, 50.0, 1.0, 0.5, 300.0
background_torr, barrier_cm = 1e-10, 600.0
mass = 2 * (const.m_p + const.m_e)
lag = volume_L / pump_L_s
quarter_speed = np.sqrt(8 * const.k * gas_T / (np.pi * mass)) / 4
return_ratio = sticking * quarter_speed * area_cm2 * 1e-4 / (pump_L_s * 1e-3)
flux_cm2 = (background_torr * const.torr
            / np.sqrt(2 * np.pi * mass * const.k * gas_T) * 1e-4)
uptake = 2 * sticking * flux_cm2 / sites_cm2
quantum = const.h * const.c * barrier_cm * 100 / const.e


def wigner(T):
    return 1 + (quantum / (k * T))**2 / 24


effects = {
    "repulsion, E falls 0.10 eV/ML": simulate(
        lambda c, T: plain_loss(c, T) * np.exp(w * c / (k * T))),
    "attraction, E rises 0.10 eV/ML": simulate(
        lambda c, T: plain_loss(c, T) * np.exp(-w * c / (k * T))),
    "readsorption": simulate(
        lambda c, T: plain_loss(c, T) / (1 + return_ratio * (1 - c)**2)),
    "pressure lag": simulate(plain_loss, lag=lag),
    "background uptake": simulate(
        lambda c, T: plain_loss(c, T) - uptake * (1 - c)**2),
    "prefactor proportional to T": simulate(
        lambda c, T: plain_loss(c, T) * T / T_p),
    "tunnelling (Wigner)": simulate(lambda c, T: plain_loss(c, T) * wigner(T)),
}
lag_shift = effects["pressure lag"][0] - T_p
assert abs(lag_shift / (lag * beta) - 1) < 0.05

print(f"activation energy E = {E:.2f} eV")
print(f"second-order prefactor = {prefactor_cm2:.2f} cm2/s")
print(f"site density = {sites_cm2:.1e} 1/cm2")
print(f"prefactor nu = {nu:.2e} 1/(ML s)")
print(f"initial coverage = {theta_0:.2f} ML")
print(f"heating rate = {beta:.1f} K/s, start = {T_start:.0f} K")
print(f"peak temperature, simulated = {T_p:.2f} K")
print(f"peak temperature, peak equation = {T_root:.2f} K")
print(f"k*T_p = {k * T_p:.5f} eV")
print(f"x = E/(k T_p) = {x_p:.3f}, 1/x = {eps:.5f}")
print(f"fraction left at peak, simulated = {f_p:.4f}")
print(f"fraction left at peak, formula = {fraction_formula(T_root, T_start):.4f}")
print(f"fraction, series to second order = {f_series:.4f}")
print(f"fraction bounds = {0.5 + 0.5 / (x_p + 1):.4f} to {0.5 + 1 / (x_p + 2):.4f}")
print(f"coverage at peak = {f_p * theta_0:.4f} ML")
print(f"atom loss rate at peak = {signal(T_p):.5f} ML/s")
for x in (20, 30, 50, 100):
    print(f"cold-start fraction at x = {x}: {cold_fraction(x):.4f}")
print(f"half width, cold side = {T_p - T_low:.2f} K, hot side = {T_high - T_p:.2f} K")
print(f"full width = {width:.2f} K, sech^2 limit = {width_sech:.2f} K")
print(f"sech^2 width number = {sech_number:.4f}")
print(f"relative width deficit at x = {deviation:.4f}, at 10x = {deviation_10x:.4f}")
for c, tp, fr in zip(coverages, peaks, fractions):
    print(f"initial {c:.2f} ML: peak {tp:.2f} K, fraction {fr:.4f}")
print(f"highest start temperature with a peak = {T_limit:.2f} K")
print(f"start {T_hot:.0f} K: peak {T_p_hot:.2f} K, fraction {f_hot:.4f}")
print(f"E from half rule at one peak = {E_half:.5f} eV")
print(f"E error = {1000 * (E - E_half):.3f} meV, "
      f"formula = {1000 * E_error_formula:.3f} meV")
print(f"E from plot of ln(theta0 Tp^2) = {E_plot:.5f} eV")
print(f"pump {pump_L_s:.0f} L/s, volume {volume_L:.0f} L, area {area_cm2:.0f} cm2")
print(f"sticking {sticking:.1f}, gas {gas_T:.0f} K, lag {lag:.2f} s")
print(f"readsorption ratio on empty surface = {return_ratio:.4f}")
print(f"background H2 = {background_torr:.0e} Torr, uptake = {uptake:.2e} ML/s")
print(f"barrier {barrier_cm:.0f} 1/cm, Wigner factor at peak = {wigner(T_p):.3f}")
for name, result in effects.items():
    print(f"{name}: peak {result[0]:.2f} K, fraction {result[1]:.4f}")
print("PASS")
```

Printed output:

```
activation energy E = 0.90 eV
second-order prefactor = 0.01 cm2/s
site density = 1.5e+15 1/cm2
prefactor nu = 1.50e+13 1/(ML s)
initial coverage = 0.50 ML
heating rate = 2.0 K/s, start = 150 K
peak temperature, simulated = 332.92 K
peak temperature, peak equation = 332.92 K
k*T_p = 0.02869 eV
x = E/(k T_p) = 31.371, 1/x = 0.03188
fraction left at peak, simulated = 0.5292
fraction left at peak, formula = 0.5292
fraction, series to second order = 0.5288
fraction bounds = 0.5154 to 0.5300
coverage at peak = 0.2646 ML
atom loss rate at peak = 0.02493 ML/s
cold-start fraction at x = 20: 0.5437
cold-start fraction at x = 30: 0.5304
cold-start fraction at x = 50: 0.5189
cold-start fraction at x = 100: 0.5097
half width, cold side = 17.01 K, hot side = 18.25 K
full width = 35.26 K, sech^2 limit = 37.41 K
sech^2 width number = 3.5255
relative width deficit at x = 0.0575, at 10x = 0.0063
initial 0.05 ML: peak 357.49 K, fraction 0.5311
initial 0.20 ML: peak 342.29 K, fraction 0.5299
initial 0.50 ML: peak 332.92 K, fraction 0.5292
initial 1.00 ML: peak 326.15 K, fraction 0.5286
highest start temperature with a peak = 326.68 K
start 320 K: peak 330.30 K, fraction 0.6890
E from half rule at one peak = 0.89842 eV
E error = 1.576 meV, formula = 1.576 meV
E from plot of ln(theta0 Tp^2) = 0.90152 eV
pump 500 L/s, volume 50 L, area 1 cm2
sticking 0.5, gas 300 K, lag 0.10 s
readsorption ratio on empty surface = 0.0444
background H2 = 1e-10 Torr, uptake = 9.52e-05 ML/s
barrier 600 1/cm, Wigner factor at peak = 1.280
repulsion, E falls 0.10 eV/ML: peak 317.45 K, fraction 0.5833
attraction, E rises 0.10 eV/ML: peak 347.77 K, fraction 0.4713
readsorption: peak 333.04 K, fraction 0.5306
pressure lag: peak 333.12 K, fraction 0.5242
background uptake: peak 332.89 K, fraction 0.5315
prefactor proportional to T: peak 333.24 K, fraction 0.5280
tunnelling (Wigner): peak 330.30 K, fraction 0.5292
PASS
```
